# Folded acoustic modes of 6H-SiC from a sine-shaped branch

**Question**

I have an exercise on the Raman spectrum of 6H silicon carbide. It gives the transverse acoustic mode at the zone boundary, 266 cm⁻¹, and says to assume a sine-shaped branch, predict the "folded" Raman lines, and compare with measured doublets centred near 147 and 239 cm⁻¹.

I can write down a sine that ends at 266, but I am stuck on three points. At which wavevectors do I evaluate it, if Raman scattering sees only modes near zero wavevector? How close should the agreement be, and if it is poor, what is to blame? And how can one curve give doublets at all?

**Answer**

**The branch.** Take waves travelling along the c axis. Each Si–C bilayer is treated as a rigid unit of mass $M$, counted per Si–C pair. All bilayers are taken as identical, with spacing $b$. The threefold axis and the vertical mirror planes make the restoring force the same for every in-plane direction, so the two transverse polarizations separate and obey the same scalar equation. With springs $k_1$ between adjacent bilayers only,

$$M\ddot u_n=k_1(u_{n+1}+u_{n-1}-2u_n).$$

Insert $u_n=Ue^{i(nqb-\omega t)}$ and divide by $u_n$:

$$-M\omega^2=k_1(2\cos qb-2)=-4k_1\sin^2(qb/2).$$

Let $x=q/(\pi/b)$, so that $x=1$ is the zone boundary of the bilayer chain. Let $w=\omega/(2\pi c_0)$ be the wavenumber that spectroscopists quote, with $c_0$ the speed of light. Then

$$w^2=A_1\sin^2\frac{\pi x}{2},\qquad A_1=\frac{4k_1}{M(2\pi c_0)^2}=w_B^2,$$

or $w=w_B\sin(\pi x/2)$ with $w_B=266$ cm⁻¹.

**Where to evaluate it.** The 6H crystal repeats after six bilayers, a length $L=6b$. Wavevector is therefore conserved only up to multiples of $2\pi/L$. Light, whose own wavevector is nearly zero on this scale, can reach modes with

$$q=\frac{2\pi m}{6b}=\frac{m\pi}{3b},\qquad x=\frac m3,\qquad m=0,\pm1,\pm2,3.$$

The value $m=-3$ is the same wave as $m=3$. For each polarization this makes six modes, as six bilayers require: uniform translation at $x=0$, a pair at $x=\pm1/3$, a pair at $x=\pm2/3$, and a single mode at $x=1$. Folding supplies the permitted wavevectors. Whether a line is strong enough to see is a separate question, which this model does not answer.

**The sine prediction.**

$$w(1/3)=266\sin 30^\circ=133.0\ \text{cm}^{-1}\quad(16.49\ \text{meV}),$$
$$w(2/3)=266\sin 60^\circ=230.4\ \text{cm}^{-1}\quad(28.56\ \text{meV}).$$

Relative to the measured centres, the first is low by 14.0 cm⁻¹ (9.5 %) and the second by 8.6 cm⁻¹ (3.6 %). The sine is good enough to say which doublet belongs to which $x$, but both errors exceed the few cm⁻¹ that separate the two lines of a doublet.

Changing the amplitude does not help. To match the lower doublet the sine needs $147/\sin30^\circ=294$ cm⁻¹, and to match the upper one $239/\sin60^\circ=276$ cm⁻¹, while the boundary mode demands 266. The required amplitude falls steadily with $x$, so the shape is wrong: the real branch starts more steeply and flattens more near the boundary.

**Is motion inside the bilayer to blame?** A natural suspect is the rigid bilayer. Let the two atoms have masses $m_1,m_2$ and amplitudes $U,V$, with spring $K_1$ inside the bilayer and $K_2$ between bilayers. Write $K=K_1+K_2$ and $\theta=qb$. Then

$$(K-m_1\omega^2)U=(K_1+K_2e^{-i\theta})V,$$
$$(K-m_2\omega^2)V=(K_1+K_2e^{i\theta})U.$$

Multiply the two equations and cancel $UV$. The right side becomes

$$|K_1+K_2e^{i\theta}|^2=K_1^2+K_2^2+2K_1K_2\cos\theta=K^2-4K_1K_2s,$$

where $s=\sin^2(\theta/2)$. Expanding the left side and cancelling $K^2$ leaves

$$m_1m_2\omega^4-K(m_1+m_2)\omega^2+4K_1K_2s=0.$$

With $\Omega^2=K(m_1+m_2)/(m_1m_2)$, which is the squared optical frequency at $q=0$, the lower root is

$$\omega^2=\frac{\Omega^2}{2}\left[1-\sqrt{1-Ss}\right],\qquad S=\frac{16K_1K_2}{m_1m_2\Omega^4}.$$

The bracket $f(s)=1-\sqrt{1-Ss}$ vanishes at $s=0$, and its second derivative, $\tfrac14S^2(1-Ss)^{-3/2}$, is positive. A convex function lies below its chord, so $f(s)<s\,f(1)$ for $0<s<1$. Hence, with the boundary frequency held fixed, $\omega^2<\omega_B^2\sin^2(\pi x/2)$. Internal motion with nearest-neighbour springs pushes the branch below the sine, away from the data.

To see by how much, take a rough optical mode of 800 cm⁻¹. At $s=1$, $f(1)=2(266/800)^2=0.221$, so $S=1-(1-0.221)^2=0.393$. The two predictions become 127.0 and 226.5 cm⁻¹, which are 6 and 4 cm⁻¹ lower than the sine.

**Springs to the second neighbour.** What remains, within a harmonic model of identical bilayers, is force that reaches beyond the nearest atom. The simplest way to include it keeps the bilayers rigid and adds a spring $k_2$ between bilayers $n$ and $n\pm2$. The earlier algebra applies with $b$ replaced by $2b$, so

$$w^2=A_1\sin^2\frac{\pi x}{2}+A_2\sin^2\pi x,\qquad A_2=\frac{4k_2}{M(2\pi c_0)^2}.$$

At $x=1$ second neighbours move in phase, the new spring is not stretched, and $A_1=266^2=70756$ cm⁻² still holds. At $x=1/3$ the two squared sines are $1/4$ and $3/4$, so the lower doublet gives

$$A_2=\frac{4(147)^2-266^2}{3}=5227\ \text{cm}^{-2}.$$

The upper doublet has not been used. At $x=2/3$ both squared sines are $3/4$, and

$$w(2/3)=\sqrt{\tfrac34(70756+5227)}=238.7\ \text{cm}^{-1},$$

against the measured 239. If the lower centre is really 146 or 148 cm⁻¹, the prediction moves to 238.1 or 239.3, so the agreement does not hang on the last digit of the input.

The second spring is weak, $A_2/A_1=0.074$. In mechanical units, $k=M(2\pi c_0)^2A/4$ gives $k_1=41.8$ N/m and $k_2=3.1$ N/m per Si–C pair. It matters more than its size suggests because at $x=1/3$ its squared sine is three times that of the first spring. These are effective constants: in the real crystal $A_2$ also absorbs the internal motion estimated above, which acts in the opposite direction. Nor does the fit show that a force reaches the second bilayer. The convexity bound holds only for Si–C springs, and Si–Si or C–C springs between adjacent bilayers can lift the two-atom branch above the sine. With $K_2=0$ and a C–C spring chosen to give 266, the lines fall at 151 and 240 cm⁻¹, although the optical mode at the boundary then rises to 950 cm⁻¹. A positive Si–Si spring with a negative C–C spring can be fitted to 147, 266, 800 and a rough boundary optical mode of 766 cm⁻¹, and then gives 239.7 cm⁻¹ for the upper line.

**A comparison without a fit.** Since $\sin^2(\pi/3)=\sin^2(2\pi/3)$, $A_2$ drops out when the two squared frequencies are subtracted:

$$w^2(2/3)-w^2(1/3)=\left(\tfrac34-\tfrac14\right)A_1=\tfrac12w_B^2.$$

The measured left side is $239^2-147^2=35512$ cm⁻², and the right side is 35378 cm⁻². They differ by 0.4 %.

A third-neighbour term $A_3\sin^2(3\pi x/2)$ would break this rule. Its squared sine is 1, 0 and 1 at $x=1/3$, $2/3$ and 1. The boundary condition becomes $w_B^2=A_1+A_3$, and the difference becomes

$$\tfrac12A_1-A_3=\tfrac12w_B^2-\tfrac32A_3.$$

Solving for $A_3$ gives $\tfrac23(35378-35512)=-89$ cm⁻². An error of 1 cm⁻¹ in the upper centre would change $239^2$ by about 480 cm⁻² and $A_3$ by about 320 cm⁻², so this value cannot be told from zero. The three frequencies do not call for a third spring. They do not prove that forces stop at the second neighbour. They cannot even tell the second neighbour from the fourth, whose squared sine $\sin^2 2\pi x$ is also $3/4$, $3/4$ and $0$ at these points. The sound speed and the 4H line below do separate the two: a fourth-neighbour spring of the same strength would give 9.3 km/s and 188 cm⁻¹.

**The long-wave limit.** The slope at $q\to0$ is the transverse sound speed, a quantity not used so far. For small $q$, $\sin^2(qb/2)\to q^2b^2/4$ and $\sin^2(qb)\to q^2b^2$, so

$$v=\frac{\omega}{q}=2\pi c_0\,\frac b2\sqrt{A_1+4A_2}.$$

A rough c-axis period of 1.51 nm gives $b=0.2517$ nm. The sine alone ($A_2=0$) yields 6.30 km/s and the two-term branch 7.18 km/s. Elasticity gives $v=\sqrt{C_{44}/\rho}$; with rough values of 160 GPa and 3.2 g/cm³ this is 7.07 km/s. The sine is 11 % below the elastic value, while the two-term branch is within 2 % of it, which is as good as such rough inputs can show. The second spring thus corrects the slope at the origin as well as the folded lines.

**Why there are doublets.** For identical bilayers and zero wavevector, the waves at $+x$ and $-x$ have the same frequency, and each pair would appear as one line. Two effects separate them.

*The wavevector of the light.* In backscattering along the c axis, the phonon takes up twice the wavevector of the light inside the crystal. For 532 nm light and a rough refractive index $n=2.7$,

$$q_R=\frac{4\pi n}{\lambda}=0.0638\ \text{nm}^{-1},\qquad x_R=\frac{q_Rb}{\pi}=0.00511.$$

The pair $\pm x$ becomes $x+x_R$ and $-x+x_R$. Because $w$ is even, their frequencies are $w(x+x_R)$ and $w(x-x_R)$, which differ to first order by

$$\Delta_R=2x_R\frac{dw}{dx},\qquad 2w\frac{dw}{dx}=\frac{\pi}{2}A_1\sin\pi x+\pi A_2\sin2\pi x.$$

This gives 3.8 cm⁻¹ for the lower pair and 1.8 cm⁻¹ for the upper, where the branch is flatter. The mean of each pair does not move to first order, which is why doublet centres are the right quantities to compare with $w(1/3)$ and $w(2/3)$.

*The stacking.* The 6H sequence is ABCACB, repeated. Call a layer hexagonal if its two neighbours carry the same letter, and cubic otherwise. Going along the sequence gives hexagonal, cubic, cubic, hexagonal, cubic, cubic. Each letter marks the position of one vertical Si–C bond, and these bonds are the links between the rigid bilayers. So one link in three has different surroundings. Let its spring differ from the other two by $\varepsilon k_1$, with the mean spring held at $k_1$, and call the deviations from the mean $\delta k_n$.

The extra energy is $\frac12\sum_n\delta k_n(u_{n+1}-u_n)^2$. Between normalized waves $q$ and $-q$ on $N$ bilayers, it adds to the matrix for $\omega^2$ the element

$$\frac{(e^{iqb}-1)^2}{M}\,\frac1N\sum_n\delta k_n e^{2iqbn}.$$

At $x=1/3$ and $2/3$ the phase $2qb$ is $2\pi/3$ and $4\pi/3$. A constant part of $\delta k_n$ sums to zero, and the odd link in each three leaves an average of magnitude $|\varepsilon|k_1/3$. Since $|e^{iqb}-1|^2=4\sin^2(qb/2)$, the coupling in units of $w^2$ is

$$C=\tfrac13|\varepsilon|A_1\sin^2\frac{\pi x}{2}.$$

The diagonal elements are unchanged because the mean spring is fixed. The two standing waves then have squared wavenumbers $w^2\pm C$, and their separation is, to leading order,

$$g=\frac{2C}{2w}=\frac{|\varepsilon|A_1\sin^2(\pi x/2)}{3w}.$$

*Both together.* Near the degeneracy the pair is described by a $2\times2$ matrix with diagonal elements $w\pm\Delta_R/2$ and off-diagonal elements of magnitude $g/2$. Its eigenvalues are separated by $\sqrt{\Delta_R^2+g^2}$.

The observed lower splitting is roughly 5 cm⁻¹. Assume that it was measured in backscattering with the 532 nm light used above. Removing the part due to light then leaves $g=\sqrt{5^2-3.8^2}\approx3.2$ cm⁻¹, and so

$$|\varepsilon|=\frac{3(3.2)(147)}{70756/4}\approx0.08.$$

The same difference gives $g\approx5.9$ cm⁻¹ for the upper pair and a total of $\sqrt{5.9^2+1.8^2}\approx6.2$ cm⁻¹. Diagonalizing the six-bilayer matrix with this $\varepsilon$, of either sign, reproduces both gaps and both total splittings to within 0.25 cm⁻¹, so the leading-order formulas are adequate here. The splitting does not reveal whether the hexagonal link is stiffer or softer.

The upper values describe the modes, not lines to be expected in that geometry. The 6H crystal maps onto itself under a shift by three bilayers combined with a half turn about the c axis. At $x=2/3$ the displacements repeat after three bilayers and the half turn reverses them, so both modes change sign. The product of two in-plane light polarizations does not change sign. Exact backscattering along c therefore cannot show the upper pair; a polarization component along c is needed.

Treat the 8 % as an order of magnitude. If the lower splitting were 4 cm⁻¹ instead of 5, the gap left for stacking would fall to about 1 cm⁻¹. The second-neighbour springs may also vary with the stacking, which this estimate leaves out. At $x=1/3$ their squared sine is three times that of the first spring, so a 20 % variation would shift the inferred $\varepsilon$ by about $0.2\times3\times0.074\approx0.04$, up or down.

**How this sits beside real material.** The period, index and elastic values above are rough but typical of 6H-SiC at room temperature. Of the effects estimated here, the largest comes from the assumption in the exercise, nearest-neighbour forces: it accounts for the 14 and 9 cm⁻¹ misfits in the sense that one added spring removes them. Which interatomic force that spring stands for is not determined by these data. Heating matters less in the part that can be estimated simply. If $\gamma=-d\ln w/d\ln V$ has size one and the volume expansion is $12\times10^{-6}$ K⁻¹, going from 300 to 500 K shifts the lines by about $12\times10^{-6}\times200\,w$, or 0.4 and 0.6 cm⁻¹. Phonon–phonon interaction adds a shift not included here.

The same branch can be tried for another polytype, 4H-SiC. Its period is $4b$, so $q=2\pi m/(4b)$ and $x=m/2$. At $x=1/2$ the squared sines are $1/2$ and 1. The two-term branch gives $\sqrt{70756/2+5227}\approx202$ cm⁻¹, and the plain sine gives $266/\sqrt2\approx188$ cm⁻¹. The measured doublet is centred at roughly 200 cm⁻¹. This assumes that the bilayer spacing and the average springs carry over between polytypes. Under that assumption the position of the folded doublet distinguishes 4H from 6H, because the stacking period selects a different point on a common curve.

For your exercise, then, the answers are 133 and 230 cm⁻¹, with the misfit to 147 and 239 reported as a real failure of the nearest-neighbour shape. The numerical output below lists the main values for 6H.

## Table of computed values

```
Given zone-boundary mode: 266 cm^-1
Given lower doublet centre: 147 cm^-1
Given upper doublet centre: 239 cm^-1
c axis, rough: 1.51 nm
Bilayer spacing b: 0.2517 nm
Sine prediction, x=1/3: 133.0 cm^-1
Sine prediction, x=2/3: 230.4 cm^-1
Sine prediction, x=1/3, converted: 16.49 meV
Sine prediction, x=2/3, converted: 28.56 meV
Sine minus measured, lower: -14.0 cm^-1
Sine minus measured, upper: -8.6 cm^-1
Relative error, lower: -9.5 %
Relative error, upper: -3.6 %
Sine amplitude needed by lower: 294.0 cm^-1
Sine amplitude needed by upper: 276.0 cm^-1
A1: 70756 cm^-2
A2 from lower line: 5227 cm^-2
A2/A1: 0.0739
Nearest-bilayer spring k1: 41.8 N/m
Second-bilayer spring k2: 3.09 N/m
Two-term prediction, upper: 238.7 cm^-1
Same, if lower centre is 1 cm^-1 less: 238.1 cm^-1
Same, if lower centre is 1 cm^-1 more: 239.3 cm^-1
Difference of squares, data: 35512 cm^-2
Difference of squares, rule: 35378 cm^-2
A3 from all three data: -89 cm^-2
Shear modulus C44, rough: 160 GPa
Density, rough: 3.2 g/cm^3
Sound speed, sine: 6.30 km/s
Sound speed, two-term: 7.18 km/s
Sound speed, elastic data: 7.07 km/s
Optical mode, rough: 800 cm^-1
Two-atom chain parameter S: 0.393
Two-atom chain, lower: 127.0 cm^-1
Two-atom chain, upper: 226.5 cm^-1
Laser wavelength: 532 nm
Refractive index, rough: 2.7
Raman wavevector: 0.0638 nm^-1
Raman wavevector as x: 0.00511
Light splitting, lower: 3.8 cm^-1
Light splitting, upper: 1.8 cm^-1
Lower doublet splitting, rough input: 5 cm^-1
Stacking gap, lower: 3.2 cm^-1
Relative link difference, size: 8.0 %
Stacking gap, upper: 5.9 cm^-1
Total splitting estimated, upper: 6.2 cm^-1
Volume expansion, rough: 12 1e-6/K
Gruneisen parameter, assumed size: 1
Reference temperature: 300 K
Operating temperature: 500 K
Thermal shift size, lower: 0.4 cm^-1
Thermal shift size, upper: 0.6 cm^-1
```
